# Is the second-cumulant orientation formula exact for Gaussian angular velocities?

## Question

I am modelling the dipole correlation of a linear molecule, $C_1(t)=\langle\mathbf u(0)\cdot\mathbf u(t)\rangle$, where $\mathbf u$ is the unit vector along its axis. Debye's exponential is wrong at short times, so I want a formula that includes inertia.

My reasoning is as follows. In thermal equilibrium the two angular-velocity components perpendicular to the axis are independent Gaussian variables of variance $kT/I$. Cumulants of a Gaussian variable beyond the second vanish. A cumulant expansion of the orientation should therefore stop at second order, which for free rotation gives

$$C_1(t)=\exp(-kTt^2/I).$$

Free rotation can also be solved directly. Do the two results agree? If not, which step of my argument fails, and does the failure matter once there is friction?

## Answer

They do not agree. The premise about the angular velocities is right, but the orientation is not the exponential of a Gaussian number. It is built from rotations about different axes, and these do not commute. The direct solution shows the size of the discrepancy, and the fourth order in time shows where it enters.

### Free rotation solved directly

Take a rigid classical rotor with no torque on it, drawn from an equilibrium ensemble. Its angular velocity $\boldsymbol\omega$ is perpendicular to $\mathbf u$, and its angular momentum $I\boldsymbol\omega$ is conserved, so $\boldsymbol\omega$ is a constant vector. From $\dot{\mathbf u}=\boldsymbol\omega\times\mathbf u$,

$$\ddot{\mathbf u}=\boldsymbol\omega\times(\boldsymbol\omega\times\mathbf u)=-\omega^2\mathbf u ,$$

because $\boldsymbol\omega\cdot\mathbf u=0$. Hence $\mathbf u(t)=\mathbf u(0)\cos\omega t+\omega^{-1}\dot{\mathbf u}(0)\sin\omega t$. The second term is perpendicular to $\mathbf u(0)$, so $\mathbf u(0)\cdot\mathbf u(t)=\cos\omega t$.

Define $\Omega_0=\sqrt{kT/I}$, $x=\Omega_0t$ and $q=\omega/\Omega_0$. Two independent Gaussian components have a joint density proportional to $e^{-q^2/2}$. The ring of radius $q$ in their plane contributes a factor $q$, so the speed has density $p(q)=q\,e^{-q^2/2}$ and

$$C_1=\int_0^\infty q\,e^{-q^2/2}\cos(qx)\,dq .$$

Since $q\,e^{-q^2/2}=-\tfrac{d}{dq}e^{-q^2/2}$, integration by parts gives

$$C_1=1-xS(x),\qquad S(x)=\int_0^\infty e^{-q^2/2}\sin(qx)\,dq .$$

Differentiating $S$ under the integral returns the original integral, so $S'=C_1$. Therefore $S'+xS=1$ with $S(0)=0$. Multiplying by $e^{x^2/2}$ and integrating,

$$S(x)=e^{-x^2/2}\int_0^xe^{s^2/2}ds=\sqrt2\,F\!\left(\frac{x}{\sqrt2}\right),\qquad F(y)=e^{-y^2}\int_0^ye^{r^2}dr ,$$

where $F$ is the Dawson function. The exact classical result is

$$C_1(t)=1-\sqrt2\,x\,F\!\left(\frac{x}{\sqrt2}\right).$$

Three features follow without numerical work.

- At short times, $\langle q^2\rangle=2$ and $\langle q^4\rangle=8$ give $C_1=1-x^2+x^4/3-\dots$. The Gaussian gives $1-x^2+x^4/2-\dots$. They part at fourth order.
- At long times, solving $S'+xS=1$ in inverse powers gives $S=1/x+1/x^3+\dots$, so $C_1=S'\approx-1/x^2$. The tail is negative and algebraic.
- Since $C_1=S'$, its time integral is $S(\infty)-S(0)=0$. The correlation starts at $+1$, so it must become negative somewhere. The function $e^{-x^2}$ is positive at every time.

The negative part has a simple meaning: many rotors have turned past a right angle and point backwards.

| $x$ | exact linear rotor | $e^{-x^2}$ | free spherical top |
|---|---|---|---|
| 0.5 | 0.770 | 0.779 | 0.775 |
| 1.0 | 0.275 | 0.368 | 0.333 |
| 2.0 | −0.280 | 0.018 | 0.063 |
| 3.0 | −0.180 | 0.000 | 0.274 |
| 5.0 | −0.046 | 0.000 | 0.333 |

The last column is derived below. For the linear rotor the largest absolute error of the Gaussian is 0.298, at $x=2.01$, on a correlation that starts at 1.

### How the cumulant formula arises

Attach axes $\mathbf e_1,\mathbf e_2,\mathbf e_3=\mathbf u$ to the rotor and let them turn with $\boldsymbol\omega$, with no spin about $\mathbf u$. In this frame $\boldsymbol\omega$ has components $(\omega_1,\omega_2,0)$. Let $R(t)$ be the matrix that takes body components to laboratory components, with the laboratory axes chosen so that $R(0)=1$. Then

$$\dot R=RA,\qquad A=\omega_1J_1+\omega_2J_2,\qquad J_a\mathbf v=\mathbf e_a\times\mathbf v ,$$

and $C_1=\langle R_{33}\rangle$. Iterating the equation of motion,

$$R(t)=1+\int_0^tA(s)\,ds+\int_0^tds_2\int_0^{s_2}ds_1\,A(s_1)A(s_2)+\dots$$

The linear term averages to zero. For the quadratic term let $\langle\omega_a(0)\omega_b(\tau)\rangle=\delta_{ab}\,c(\tau)$. The generators act on the axis as

$$J_1\mathbf e_3=-\mathbf e_2,\quad J_1\mathbf e_2=\mathbf e_3,\qquad J_2\mathbf e_3=\mathbf e_1,\quad J_2\mathbf e_1=-\mathbf e_3 ,$$

so $J_1^2\mathbf e_3=J_2^2\mathbf e_3=-\mathbf e_3$, and the two together give $-2$. A delay $\tau=s_2-s_1$ occurs over a range $t-\tau$ of starting times. Thus

$$C_1=1-2\int_0^t(t-\tau)c(\tau)\,d\tau+\dots$$

The second-cumulant formula puts this term into an exponent and drops everything further:

$$C_1^{(2)}=\exp\left[-2\int_0^t(t-\tau)c(\tau)\,d\tau\right].$$

For free rotation the body components are constant in time, because $\tfrac{d}{dt}(\boldsymbol\omega\cdot\mathbf e_a)=\boldsymbol\omega\cdot(\boldsymbol\omega\times\mathbf e_a)=0$. Then $c=\Omega_0^2$, the integral is $\Omega_0^2t^2/2$, and your $\exp(-x^2)$ follows. What has not been justified is the dropping of the higher terms.

### The step that fails

For free rotation $A$ is constant, so $R=e^{At}$ and the fourth-order term is $t^4\langle A^4\rangle_{33}/24$. The Gaussian property does let us split the average of four components into pairs:

$$\langle\omega_a\omega_b\omega_c\omega_d\rangle=\Omega_0^4(\delta_{ab}\delta_{cd}+\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc}).$$

Each pairing now multiplies a product of matrices in a particular order. Acting on $\mathbf e_3$ and summing over $a,b=1,2$:

1. $\sum J_aJ_aJ_bJ_b$ gives $(-2)(-2)=4$.
2. $\sum J_aJ_bJ_aJ_b$ gives 2. The terms with $a=b$ are $J_1^4$ and $J_2^4$, each contributing 1. The mixed terms vanish: for example $J_1J_2J_1J_2\mathbf e_3=J_1J_2J_1\mathbf e_1=0$, since $J_1\mathbf e_1=0$.
3. $\sum J_aJ_bJ_bJ_a$ gives 2. The first generator moves $\mathbf e_3$ into the plane of $\mathbf e_1$ and $\mathbf e_2$. There $J_1^2+J_2^2$ equals $-1$, not $-2$, because one of the two generators annihilates each of these vectors. The outer pair supplies the remaining factor $-2$.

The sum is 8, which agrees with $\langle q^4\rangle=8$ found directly. If the generators commuted, all three orderings would equal the first and the sum would be 12. That is what $e^{-x^2}$ assumes, since its quartic term is $12x^4/24$. Taking the logarithm of the true series,

$$\ln C_1=-x^2+\left(\frac{8}{24}-\frac12\right)x^4+\dots=-x^2-\frac{x^4}{6}+\dots$$

So the fourth cumulant of each number $\omega_a$ is zero, while the fourth cumulant of the ordered rotation is not.

### Rotation about one fixed axis

If rotation is confined to one axis, only $J_1$ appears and there is nothing to order. The angle $\phi=\int_0^t\omega_1ds$ is a linear functional of a Gaussian process, so it is a Gaussian number of zero mean, and

$$\langle\cos\phi\rangle=\exp\left(-\tfrac12\langle\phi^2\rangle\right)=\exp\left[-\int_0^t(t-\tau)c(\tau)\,d\tau\right].$$

This is exact for any correlation function $c$ of the Gaussian process. For free planar rotation it is $e^{-x^2/2}$. The factor 2 is missing from the exponent because there is one component instead of two. Your argument is valid here, and it is the extension to two non-commuting components that breaks it.

### Is the laboratory frame to blame?

One might object that the linear rotor's angular velocity is not Gaussian in the laboratory. That is true. A laboratory component is $\omega_z=\omega\cos\theta$ with isotropic direction, so its kurtosis is

$$\frac{\langle\omega^4\rangle/5}{(\langle\omega^2\rangle/3)^2}=\frac{8/5}{(2/3)^2}=3.6 ,$$

whereas a Gaussian has 3. But this does not rescue the formula, as a free spherical top shows. It has three independent Gaussian components of variance $kT/I$, in the body frame and in the laboratory frame. The third generator obeys $J_3\mathbf e_3=0$, so the second-cumulant formula is again $e^{-x^2}$.

The exact result follows by splitting the body vector into parts along and across the fixed rotation axis $\mathbf n$. The parallel part stays, the perpendicular part turns, and

$$R_{33}=n_3^2+(1-n_3^2)\cos\omega t .$$

Isotropy gives $\langle n_3^2\rangle=1/3$. The speed density is now $\sqrt{2/\pi}\,q^2e^{-q^2/2}$. The factor $q^2$ can be produced by $-d^2/dx^2$ acting on $\cos qx$:

$$\langle\cos qx\rangle=-\frac{d^2}{dx^2}e^{-x^2/2}=(1-x^2)e^{-x^2/2}.$$

Therefore

$$C_1^{\rm top}=\frac13+\frac23(1-x^2)e^{-x^2/2}.$$

It tends to 1/3 because the component along the conserved rotation axis is never lost. In the pairing count the third ordering rises from 2 to 4, since $\sum_aJ_a^2=-2$ now holds on every vector. The sum is 10, and the quartic coefficient of the logarithm is $(10-12)/24=-1/12$. Two bodies with the same second-cumulant formula have different correlations, so the formula cannot be exact for both. It is exact for neither.

### What changes in the dielectric loss

For independent classical dipoles, linear response gives $\chi(\omega)=-\chi_0\int_0^\infty\dot C_1e^{i\omega t}dt$. Integrating by parts and taking the imaginary part,

$$\frac{\chi''}{\chi_0}=\omega\int_0^\infty C_1(t)\cos\omega t\,dt .$$

Let $w=\omega/\Omega_0$, now for the field frequency. The exact $C_1$ is the cosine transform of the speed density $p$, so the inverse transform returns $(\pi/2)p(w)$. Hence

$$\frac{\chi''_{\rm exact}}{\chi_0}=\frac{\pi}{2}w^2e^{-w^2/2},\qquad
\frac{\chi''_{\rm cum}}{\chi_0}=\frac{\sqrt\pi}{2}\,w\,e^{-w^2/4}.$$

A free rotor absorbs at its own rotation frequency, and slow rotors are rare, so the true loss starts as $w^2$. The cumulant formula predicts a linear loss, as Debye relaxation would, although nothing in the model relaxes. At $w=0.1$ the values are 0.0156 and 0.0884, an overestimate by a factor of 5.7.

The peak position does not reveal the error. Setting the logarithmic derivatives to zero gives $2/w-w=0$ and $1/w-w/2=0$, both solved by $w=\sqrt2$. The heights differ: 1.156 exactly, against 0.760.

### When friction repairs the formula

Let each body component lose memory at rate $\gamma$ under Gaussian white torque noise, at fixed temperature. Then $c(\tau)=\Omega_0^2e^{-\gamma\tau}$. With $K=\Omega_0^2/\gamma^2=kT/(I\gamma^2)$, the integral in the cumulant formula gives

$$C_1^{(2)}=\exp\left[-2K(\gamma t-1+e^{-\gamma t})\right].$$

For $\gamma t\ll1$ this returns $e^{-x^2}$. For $\gamma t\gg1$ it decays at the Debye rate $2K\gamma=2kT/(I\gamma)$.

To find the true rate, put $\mathbf v=\dot{\mathbf u}$ and use the Langevin equation

$$\dot{\mathbf v}=-\gamma\mathbf v-v^2\mathbf u+\text{tangential noise}.$$

The term $-v^2\mathbf u$ keeps $\mathbf u$ on the sphere. The noise feeds $v^2$ at the rate $4\gamma\Omega_0^2$, which balances friction at $\langle v^2\rangle=2\Omega_0^2$. Define

$$f_1=\langle\mathbf v\cdot\mathbf u(0)\rangle,\qquad g_2=\langle(v^2-2\Omega_0^2)\,\mathbf u\cdot\mathbf u(0)\rangle .$$

Then

$$\dot C_1=f_1,\qquad \dot f_1=-\gamma f_1-2\Omega_0^2C_1-g_2 ,$$

$$\dot g_2=-2\gamma g_2+\langle(v^2-2\Omega_0^2)\,\mathbf v\cdot\mathbf u(0)\rangle .$$

For strong friction the speed distribution stays close to equilibrium. The last average is odd in $\mathbf v$, so only the odd part of the velocity distribution contributes. To leading order that part is the equilibrium density times $\mathbf a\cdot\mathbf v$, where the tangential vector $\mathbf a$ does not depend on $\mathbf v$. Averaging over the directions of $\mathbf v$ in the tangent plane makes $\langle v^2\,\mathbf v\cdot\mathbf u(0)\rangle$ proportional to $\langle v^4\rangle/2$ and $\langle\mathbf v\cdot\mathbf u(0)\rangle$ proportional to $\langle v^2\rangle/2$, with the same factor. Hence $v^2$ may be replaced by $\langle v^4\rangle/\langle v^2\rangle=4\Omega_0^2$, which leaves $2\Omega_0^2f_1$, with a relative correction of order $K$.

Look for the slow solution $e^{-\lambda t}$. To leading order the third equation gives $g_2=(\Omega_0^2/\gamma)f_1=K\gamma f_1$. The first gives $f_1=-\lambda C_1$, and the second becomes

$$\lambda(\gamma-\lambda+K\gamma)=2K\gamma^2 .$$

Inserting $\lambda\approx2K\gamma$ inside the bracket,

$$\lambda=\frac{2K\gamma}{1-2K+K}+\dots=2K\gamma\,(1+K+\dots).$$

The cumulant rate is thus too small by a relative amount $K$ at leading order. A numerical solution of the Langevin model gives a ratio of true to cumulant rate of 1.0103 at $K=0.01$ and 1.0025 at $K=0.0025$, as this predicts.

The largest error in $C_1$ itself is 0.0037, 0.033 and 0.137 for $K=0.01$, 0.1 and 1. At $K=1$ and $x=3$ the formula even has the wrong sign: it gives $+0.017$, while the Langevin value is $-0.064$. A separate simulation in the laboratory frame gives $-0.065$. The formula is therefore a good approximation for $K\ll1$, where each rotor turns through a small angle before its angular velocity is randomized.

### Numbers for a model molecule

Take $I=5\times10^5$ and $kT=10^{-3}$ in Hartree atomic units, which means 316 K. Then

$$\Omega_0=\sqrt{\frac{10^{-3}}{5\times10^5}}=4.47\times10^{-5},\qquad \frac1{\Omega_0}=2.236\times10^4 ,$$

and the time unit is 0.541 ps. The Gaussian is in error by 0.01 at $x=0.515$, or $t=1.15\times10^4$. The exact correlation crosses zero at $x=1.307$, or $t=2.92\times10^4$ (0.707 ps), where the Gaussian still gives 0.181. The minimum, $-0.285$, lies at $x=2.124$, or $t=4.75\times10^4$ (1.15 ps), where the Gaussian gives 0.011. The loss peak is at $\sqrt2\,\Omega_0/2\pi$, or 0.416 THz.

These are round parameters for a small, fairly heavy linear molecule in a gas near room temperature. A real gas departs from the model in three ways that can be sized:

- **Collisions.** Represented by weak friction with the chosen rate $\gamma=0.05\,\Omega_0$, they change the correlation at the free minimum from $-0.285$ to $-0.270$. With this choice it is the largest of the three effects at that time, and it is small beside the Gaussian's error of about 0.3. The rate means a memory time of 11 ps, which corresponds to an ideal gas at well over ten bar if the collision cross section is about 50 Å$^2$ and one collision is enough to erase the memory; at a tenth of the rate the value is $-0.283$. The low-frequency loss is more sensitive: at $w=0.1$ the friction $\gamma=0.05\,\Omega_0$ raises $\chi''/\chi_0$ from 0.0156 to 0.036, so the free-rotor loss there needs a much more dilute gas.
- **Quantized rotation.** It changes the real part of $C_1$ by at most $4.2\times10^{-4}$ on the time grid examined up to $x=6$. The quantum correlation also has an imaginary part, absent from the classical one, which reaches 0.023 in size. Later the classical result fails: in atomic units the quantum line frequencies are integer multiples of $1/I$, so an undisturbed rigid rotor regains $C_1=1$ at $t=2\pi I$, here 76 ps.
- **Centrifugal stretching.** For a harmonic bond with a chosen vibrational quantum of 0.004 hartree, the relative extension is about $\langle\omega^2\rangle/\omega_v^2=4\times10^{-9}/1.6\times10^{-5}=2.5\times10^{-4}$. The moment of inertia grows by twice that, $5\times10^{-4}$.

In a liquid, neighbours exert strong torques that persist in time, so neither the free result nor white-noise friction can be carried over without examination. The ordering problem remains there: Gaussian statistics of the angular velocity do not by themselves justify stopping at the second cumulant. The numerical output below lists most of the values used here.

## Numbers as computed

```
moment of inertia I = 5.000e+05 a.u.
thermal energy kT = 1.000e-03 hartree
temperature = 315.8 K
Omega0 = sqrt(kT/I) = 4.4721e-05 a.u.
time unit 1/Omega0 = 22360.7 a.u.
time unit 1/Omega0 = 0.5409 ps
x | exact rotor | exp(-x^2) | spherical top (dimensionless)
0.5 | 0.76983 | 0.77880 | 0.77458
1.0 | 0.27522 | 0.36788 | 0.33333
1.5 | -0.12820 | 0.10540 | 0.06279
2.0 | -0.27998 | 0.01832 | 0.06266
3.0 | -0.17950 | 0.00012 | 0.27409
5.0 | -0.04623 | 0.00000 | 0.33327
error reaches 0.01 at x = 0.5149
error reaches 0.01 at t = 11513 a.u.
exact zero at x = 1.3069
exact zero at t = 29224 a.u.
exact zero at t = 0.7069 ps
cumulant value at exact zero = 0.1812
exact minimum at x = 2.1241
exact minimum at t = 47497 a.u.
exact minimum at t = 1.1489 ps
exact minimum value = -0.2847
cumulant value at exact minimum = 0.0110
largest |exact - cumulant| = 0.2983 at x = 2.0147
pairings aabb, abab, abba (rotor) = 4, 2, 2
pairing sum = 8; if commuting = 12
x^4 coefficient of ln C1, rotor = -1/6
x^4 coefficient of ln C1, spherical top = -1/12
lab-frame kurtosis of rotor omega = 3.600
loss at w=0.1: exact = 0.01563, cumulant = 0.08840
loss peak w: exact = 1.4142, cumulant = 1.4142
loss peak height: exact = 1.1557, cumulant = 0.7602
loss peak frequency = 0.4161 THz
K = 0.01: largest damped-formula error = 0.00365
K = 0.10: largest damped-formula error = 0.03298
K = 1.00: largest damped-formula error = 0.13653
K = 0.0100: true rate / cumulant rate = 1.010276
K = 0.0025: true rate / cumulant rate = 1.002517
K = 1, x = 3: Hermite = -0.0641, simulation = -0.0647
K = 1, x = 3: damped cumulant = 0.0166
quantum correction, x up to 6: at most 4.17e-04
quantum revival time = 75.99 ps
weak friction gamma/Omega0 = 0.05
C1 at free minimum with weak friction = -0.2699
chosen vibrational quantum = 0.0040 hartree
centrifugal relative change of I = 5.00e-04
```
